# The Time-Integrated Interstitial Excess in Transient Enhanced Diffusion: a numerical check

```python
"""
Result under test: excess self-interstitials of areal dose Q start at depth R
below a perfect surface sink. If all are finally lost there, the free excess c
obeys  integral of c(X,t) dt = Q*min(X,R)/D  for any local clustering kinetics.
D: free interstitial diffusivity; C_eq: equilibrium interstitial concentration.
Internally lengths are in nm, times in s, and concentrations are divided by
C_eq, so the free field is the excess supersaturation C_I/C_eq - 1.
The direct side integrates reaction-diffusion equations in time; the other
side is the closed formula. Parameters are round, for a model
material: D*C_eq is roughly six to ten times below the value for silicon near
800 C, so the extra marker spread comes out about two and a half to three times
larger than in real silicon. The cluster rate constants are illustrative.
"""
import numpy as np
from scipy import constants
from scipy.integrate import odeint, cumulative_trapezoid, quad

NM_PER_CM = 1e7
dose_cm2, source_nm, probe_nm = 1e13, 50.0, 300.0
D_cm2s, C_eq_cm3, D_marker_cm2s = 2e-7, 5e8, 4e-17
temperature_K = 1073.0
threshold = 1e4                      # supersaturation at which clusters neither grow nor shrink

D = D_cm2s * NM_PER_CM**2            # nm^2/s
D_marker = D_marker_cm2s * NM_PER_CM**2
Q = dose_cm2 / C_eq_cm3 * NM_PER_CM  # dose / C_eq, in nm
plateau = Q * source_nm / D          # predicted integral of supersaturation, s
times = np.concatenate([[0.0], np.geomspace(1e-8, 1e4, 2001)])


def anneal(free=0.0, small=0.0, large=0.0, spread=0.0, release=0.0, growth=0.0,
           pairing=0.0, small_release=0.0, ripening=0.0, D_small=0.0,
           surface_length=0.0, bulk_loss=0.0, back_velocity=0.0, step=10.0):
    """Integrate free, small-cluster, large-cluster and marker fields in time."""
    nodes = list(np.arange(step, 600 + step / 2, step))
    gap = step
    while nodes[-1] < 20000:
        gap *= 1.15
        nodes.append(nodes[-1] + gap)
    x = np.array(nodes)
    n, gaps = len(x), np.diff(x)
    width = 0.5 * (np.append(x[1:], x[-1]) - np.append(0.0, x[:-1]))
    if spread:
        profile = np.exp(-(x - source_nm)**2 / (2 * spread**2))
    else:
        profile = np.isclose(x, source_nm).astype(float)
    profile /= np.sum(profile * width)
    start = np.zeros((n, 4))
    for column, share in enumerate((free, small, large)):
        start[:, column] = share * Q * profile
    start[np.isclose(x, probe_nm), 3] = 1e6

    def spreading(field, diffusivity, front, back):
        flux = np.empty(n + 1)
        flux[0], flux[-1] = front, back
        flux[1:-1] = -diffusivity * np.diff(field) / gaps
        return -np.diff(flux) / width

    def rates(y, t):
        f, s, g, b = y.reshape(n, 4).T
        to_small = pairing * f * f - small_release * s
        to_large = growth * g * (f - threshold) - release * g
        out = np.empty((n, 4))
        out[:, 0] = (spreading(f, D, -D * f[0] / (x[0] + surface_length),
                               back_velocity * f[-1])
                     - to_small - to_large - bulk_loss * f)
        out[:, 1] = (spreading(s, D_small, -D_small * s[0] / x[0], 0.0)
                     + to_small - ripening * s)
        out[:, 2] = to_large + ripening * s
        out[:, 3] = spreading((1 + f) * b, D_marker, 0.0, 0.0)
        return out.ravel()

    y = odeint(rates, start.ravel(), times, ml=7, mu=7, rtol=1e-7, atol=1e-3,
               mxstep=50000)
    assert np.all(np.isfinite(y))
    return x, width, y.reshape(len(times), n, 4)


def exposure(run, depth, column=0):
    """Running time integral of one field at one depth (trapezoid in log time)."""
    x, _, y = run
    series = y[1:, np.argmin(abs(x - depth)), column]
    return cumulative_trapezoid(series * times[1:], np.log(times[1:]), initial=0)


def close(value, expected, tolerance):
    assert abs(value / expected - 1) < tolerance, (value, expected, tolerance)


def dose_left(run):
    return np.sum(run[2][-1, :, :3].sum(axis=1) * run[1]) / Q


def time_to_90(run):
    total = exposure(run, probe_nm)
    return np.interp(0.9 * total[-1], total, times[1:])


def marker_variance(run):
    x, width, y = run
    weight = y[-1, :, 3] * width
    weight = weight / weight.sum()
    return np.sum(weight * x**2) - np.sum(weight * x)**2


# Four different kinetics, one predicted time integral
threshold_rates = dict(large=1.0, growth=5e-5)
runs = {
    "no clusters": anneal(free=1.0),
    "first-order release": anneal(large=1.0, release=0.05),
    "threshold growth": anneal(**threshold_rates),
    "pairing and ripening": anneal(free=1.0, pairing=1e-4, small_release=1.0,
                                   ripening=1.0, release=0.05),
}
for run in runs.values():
    assert abs(dose_left(run)) < 1e-4
    for depth in (20.0, 100.0, probe_nm):
        close(exposure(run, depth)[-1], Q * min(depth, source_nm) / D, 2e-3)
durations = [time_to_90(run) for run in runs.values()]
assert max(durations) > 10 * min(durations)

# Re-clustering below the source really occurs in the pairing model
x, width, y = runs["pairing and ripening"]
deep = x > 100
deep_share = np.max((y[:, deep, 1] + y[:, deep, 2]) @ width[deep]) / Q
assert deep_share > 0.01

# Finite-time balance while clusters are still dissolving
main = runs["threshold growth"]
x, width, y = main
k = np.argmin(abs(times - 20.0))
lost = (y[0, :, :3] - y[k, :, :3]).sum(axis=1)
partial = exposure(main, probe_nm)[k - 1]
close(D * partial, np.sum(np.minimum(x, probe_nm) * lost * width), 2e-3)
assert 0.1 < partial / plateau < 0.9

# Spread source: mean depth below it, min-weighted depth inside it
spread_run = anneal(spread=25.0, **threshold_rates)
x, width, y = spread_run
initial = y[0, :, 2] * width
mean_depth = np.sum(initial * x) / np.sum(initial)
close(exposure(spread_run, probe_nm)[-1], Q * mean_depth / D, 2e-3)
close(exposure(spread_run, 50.0)[-1], np.sum(initial * np.minimum(x, 50.0)) / D, 2e-3)

# Marker broadening, and repeat on a mesh of half the spacing
variance = marker_variance(main)
predicted_variance = 2 * D_marker * (times[-1] + plateau)
close(variance, predicted_variance, 0.015)
fine = anneal(step=5.0, **threshold_rates)
shift_time = time_to_90(fine) / time_to_90(main) - 1
shift_variance = marker_variance(fine) / variance - 1
assert abs(shift_time) < 0.02 and abs(shift_variance) < 0.01

# True half-space without clusters: image solution at finite time
anneal_time = 1000.0


def image(depth, t):
    return (np.exp(-(depth - source_nm)**2 / (4 * D * t))
            * -np.expm1(-depth * source_nm / (D * t)) / np.sqrt(4 * np.pi * D * t))


integral = quad(lambda u: image(probe_nm, np.exp(u)) * np.exp(u), np.log(1e-6),
                np.log(anneal_time), limit=400, epsabs=0, epsrel=1e-10)[0]
reach = 20 * np.sqrt(D * anneal_time)
held = (quad(lambda z: z * image(z, anneal_time), 0, probe_nm)[0]
        + probe_nm * quad(lambda z: image(z, anneal_time), probe_nm, reach, limit=400)[0])
missing = 1 - D * integral / source_nm
close(missing, held / source_nm, 1e-4)
close(missing, probe_nm / np.sqrt(np.pi * D * anneal_time), 0.01)

# Departures from the assumptions, each simulated and compared with its formula
surface_length, loss_length, wafer_um = 5.0, 5000.0, 700.0
slow_release = dict(large=1.0, release=0.05)
surface_ratio = exposure(anneal(surface_length=surface_length, **slow_release),
                         probe_nm)[-1] / plateau
close(surface_ratio, 1 + surface_length / source_nm, 2e-3)
loss_ratio = exposure(anneal(bulk_loss=D / loss_length**2, **slow_release),
                      probe_nm)[-1] / plateau
loss_formula = (loss_length / source_nm * np.sinh(source_nm / loss_length)
                * np.exp(-probe_nm / loss_length))
close(loss_ratio, loss_formula, 5e-3)  # coarse deep cells and finite depth
back_run = anneal(back_velocity=1e9, **slow_release)
back_ratio = exposure(back_run, probe_nm)[-1] / plateau
close(1 - back_ratio, probe_nm / back_run[0][-1], 0.05)
D_small = 2e4
mobile = anneal(small=1.0, small_release=1.0, D_small=D_small)
mobile_free = exposure(mobile, probe_nm)[-1] / plateau
mobile_sum = mobile_free + D_small / D * exposure(mobile, probe_nm, 1)[-1] / plateau
close(mobile_sum, 1.0, 2e-3)
assert mobile_free < 0.95

# Sizes of further neglected effects
marker_peak_cm3, intrinsic_cm3 = 1e17, 3e18
pair_transport = D_marker_cm2s * marker_peak_cm3 / (D_cm2s * C_eq_cm3)
half_doping = marker_peak_cm3 / (2 * intrinsic_cm3)
fermi_factor = half_doping + np.sqrt(1 + half_doping**2)
boltzmann_eV = constants.k / constants.e
energy_difference = 5.0 - 3.5         # rough: activation of D*C_eq minus that of D_marker
hotter = np.exp(energy_difference / boltzmann_eV
                * (1 / (temperature_K + 10) - 1 / temperature_K)) - 1

extra_Dt_cm2 = D_marker_cm2s * plateau
print(f"dose Q = {dose_cm2:.1e} cm^-2; source depth R = {source_nm:.0f} nm")
print(f"interstitial diffusivity D = {D_cm2s:.1e} cm^2/s")
print(f"equilibrium concentration C_eq = {C_eq_cm3:.1e} cm^-3")
print(f"marker equilibrium diffusivity = {D_marker_cm2s:.1e} cm^2/s")
print(f"temperature = {temperature_K:.0f} K; marker and probe depth = {probe_nm:.0f} nm")
print(f"threshold supersaturation = {threshold:.1e} (dimensionless)")
print(f"predicted integral Q R/D = {plateau * C_eq_cm3:.3e} s cm^-3")
print(f"predicted integral / C_eq = {plateau:.3e} s = {plateau / 3600:.1f} h")
print("kinetics: integral/prediction | peak excess C_I/C_eq (on this mesh) | time to 90 % (s)")
for name, run in runs.items():
    peak = run[2][:, np.argmin(abs(run[0] - probe_nm)), 0].max()
    print(f"  {name}: {exposure(run, probe_nm)[-1] / plateau:.5f} | "
          f"{peak:.2e} | {time_to_90(run):.3g}")
print(f"integral at 20 nm / plateau (threshold growth) = "
      f"{exposure(main, 20.0)[-1] / plateau:.4f}")
print(f"largest dose share re-clustered below 100 nm = {100 * deep_share:.1f} %")
print(f"threshold growth: integral done at about {times[k]:.1f} s = {100 * partial / plateau:.1f} %")
print(f"spread source (width 25 nm, as sampled on the mesh): mean depth = {mean_depth:.2f} nm")
print(f"  its integral / planar value = {exposure(spread_run, probe_nm)[-1] / plateau:.4f}")
print(f"extra marker D*t = {extra_Dt_cm2:.2e} cm^2")
print(f"extra marker spread sqrt(2 D t) = {np.sqrt(2 * extra_Dt_cm2) * NM_PER_CM:.1f} nm")
print(f"ordinary spread in {times[-1]:.0f} s = {np.sqrt(2 * D_marker * times[-1]):.1f} nm")
print(f"total spread: simulated {np.sqrt(variance):.2f} nm, "
      f"formula {np.sqrt(predicted_variance):.2f} nm")
print(f"mesh halved: 90 % time shifts {100 * shift_time:.3f} %, "
      f"marker variance {100 * shift_variance:.3f} %")
print("neglected effects, change of the free integral at the probe:")
print(f"  surface recombination length {surface_length:.0f} nm: {100 * (surface_ratio - 1):+.2f} %")
print(f"  bulk loss length {loss_length / 1000:.0f} um: {100 * (loss_ratio - 1):+.2f} % "
      f"(formula {100 * (loss_formula - 1):+.2f} %)")
print(f"  back sink at {back_run[0][-1] / 1000:.1f} um (test): {100 * (back_ratio - 1):+.2f} %")
print(f"  back sink at {wafer_um:.0f} um (wafer): {-100 * probe_nm / (1000 * wafer_um):+.3f} %")
print(f"  half-space, no clusters, stopped at {anneal_time:.0f} s: {-100 * missing:+.3f} %")
print(f"  mobile small clusters (D = {D_small / NM_PER_CM**2:.1e} cm^2/s, "
      f"life 1 s): {100 * (mobile_free - 1):+.1f} %")
print(f"  free plus mobile-cluster weighted integral / prediction = {mobile_sum:.4f}")
print(f"marker peak = {marker_peak_cm3:.0e} cm^-3; rough n_i = {intrinsic_cm3:.0e} cm^-3")
print(f"  marker term / free term D*c in the conserved sum, at the marker peak = {100 * pair_transport:.1f} %")
print(f"  Fermi-level factor p/n_i - 1 = {100 * (fermi_factor - 1):.1f} %")
print(f"  rough activation-energy difference = {energy_difference:.1f} eV")
print(f"  extra marker D*t if 10 K hotter: {100 * hotter:+.1f} %")
print("all tests passed")
```

It prints:

```
dose Q = 1.0e+13 cm^-2; source depth R = 50 nm
interstitial diffusivity D = 2.0e-07 cm^2/s
equilibrium concentration C_eq = 5.0e+08 cm^-3
marker equilibrium diffusivity = 4.0e-17 cm^2/s
temperature = 1073 K; marker and probe depth = 300 nm
threshold supersaturation = 1.0e+04 (dimensionless)
predicted integral Q R/D = 2.500e+14 s cm^-3
predicted integral / C_eq = 5.000e+05 s = 138.9 h
kinetics: integral/prediction | peak excess C_I/C_eq (on this mesh) | time to 90 % (s)
  no clusters: 1.00000 | 1.03e+08 | 0.143
  first-order release: 1.00000 | 2.31e+04 | 46.5
  threshold growth: 1.00000 | 9.46e+03 | 49.9
  pairing and ripening: 1.00000 | 3.99e+06 | 39.1
integral at 20 nm / plateau (threshold growth) = 0.4000
largest dose share re-clustered below 100 nm = 2.1 %
threshold growth: integral done at about 20.0 s = 37.5 %
spread source (width 25 nm, as sampled on the mesh): mean depth = 52.01 nm
  its integral / planar value = 1.0403
extra marker D*t = 2.00e-11 cm^2
extra marker spread sqrt(2 D t) = 63.2 nm
ordinary spread in 10000 s = 8.9 nm
total spread: simulated 63.87 nm, formula 63.87 nm
mesh halved: 90 % time shifts 0.005 %, marker variance 0.000 %
neglected effects, change of the free integral at the probe:
  surface recombination length 5 nm: +10.00 %
  bulk loss length 5 um: -5.83 % (formula -5.82 %)
  back sink at 21.1 um (test): -1.42 %
  back sink at 700 um (wafer): -0.043 %
  half-space, no clusters, stopped at 1000 s: -0.120 %
  mobile small clusters (D = 2.0e-10 cm^2/s, life 1 s): -12.2 %
  free plus mobile-cluster weighted integral / prediction = 1.0000
marker peak = 1e+17 cm^-3; rough n_i = 3e+18 cm^-3
  marker term / free term D*c in the conserved sum, at the marker peak = 4.0 %
  Fermi-level factor p/n_i - 1 = 1.7 %
  rough activation-energy difference = 1.5 eV
  extra marker D*t if 10 K hotter: -13.9 %
all tests passed
```
